# The minus one third limit on short-range order in fcc alloys: a program that tests the result

```python
"""
Result under test: in an fcc binary alloy with equal numbers of A and B atoms,
the nearest-neighbour Warren-Cowley parameter alpha cannot be below -1/3.

alpha = 1 - P / (2 x (1 - x)), P = fraction of nearest-neighbour bonds that are
unlike, x = fraction of A atoms. Spins: +1 for A, -1 for B; m = mean spin.
p31, p40 = fractions of nearest-neighbour tetrahedra with 3:1 and 4:0 occupation.
Site coordinates are integers in units of half the cubic lattice parameter.
Energy = J1 * sum(first-neighbour spin products) + J2 * sum(second-neighbour ones).
"""
import itertools
import math
import numpy as np
from scipy.constants import k as boltzmann, e as charge

KB = boltzmann / charge                      # eV/K
rng = np.random.default_rng(12)

CUBE = list(itertools.product((-1, 0, 1), repeat=3))
FCC_FIRST = [v for v in CUBE if sum(abs(c) for c in v) == 2]
BCC_FIRST = [v for v in CUBE if sum(abs(c) for c in v) == 3]
SECOND = [tuple(2 * c for c in v) for v in CUBE if sum(abs(c) for c in v) == 1]


def is_fcc(r):
    return sum(r) % 2 == 0


def is_bcc(r):
    return r[0] % 2 == r[1] % 2 == r[2] % 2


def make_sites(dims, rule):
    return [r for r in itertools.product(*(range(d) for d in dims)) if rule(r)]


def shifted(r, v, dims):
    return tuple((a + b) % d for a, b, d in zip(r, v, dims))


def bond_matrix(sites, dims, shell, open_z=False):
    """Number of bonds between each pair of sites; open_z gives a free film."""
    index = {r: i for i, r in enumerate(sites)}
    matrix = np.zeros((len(sites), len(sites)))
    for r in sites:
        for v in shell:
            if open_z and not 0 <= r[2] + v[2] < dims[2]:
                continue
            matrix[index[r], index[shifted(r, v, dims)]] += 1
    return matrix


def tetrahedra(sites, dims):
    index = {r: i for i, r in enumerate(sites)}
    corners = [(0, 0, 0), (1, 1, 0), (1, 0, 1), (0, 1, 1)]
    return np.array([[index[shifted(r, tuple(sign * c for c in v), dims)]
                      for v in corners] for r in sites for sign in (1, -1)])


def warren_cowley(spins, bonds):
    """alpha from its definition, by counting unlike bonds."""
    occ = (spins + 1) / 2
    x = occ.mean(axis=-1)
    unlike = 2 * ((occ @ bonds) * (1 - occ)).sum(axis=-1) / bonds.sum()
    return 1 - unlike / (2 * x * (1 - x))


def all_spins(n):
    return ((np.arange(2**n)[:, None] >> np.arange(n)) & 1) * 2.0 - 1.0


def bulk_bound(m):
    """Derived lower bound of alpha at mean spin m."""
    m = abs(m)
    corr = (2 * m - 1) / 3 if m <= 0.5 else 2 * m - 1
    return (corr - m * m) / (1 - m * m)


def film_bound(layers):
    """Derived lower bound for a free (001) film at equal composition."""
    return -layers / (3 * layers - 2)


# Every configuration of a 16-site periodic fcc cell, at every composition
dims16 = (4, 4, 2)
sites16 = make_sites(dims16, is_fcc)
first16 = bond_matrix(sites16, dims16, FCC_FIRST)
second16 = bond_matrix(sites16, dims16, SECOND)
configs = all_spins(16)
total = configs.sum(axis=1)
for n_a in range(1, 16):
    m = 2 * n_a / 16 - 1
    lowest = warren_cowley(configs[total == 2 * n_a - 16], first16).min()
    assert abs(lowest - bulk_bound(m)) < 1e-12
equal = configs[total == 0]
alpha_equal = warren_cowley(equal, first16)
fcc_min = alpha_equal.min()
assert abs(fcc_min + 1 / 3) < 1e-12
best = equal[np.abs(alpha_equal - fcc_min) < 1e-10]
alpha_second = warren_cowley(best, second16)
assert alpha_second.max() - alpha_second.min() > 0.1   # more than one structure

# The bcc lattice has no tetrahedra of first neighbours
dims_bcc = (4, 4, 4)
bcc_bonds = bond_matrix(make_sites(dims_bcc, is_bcc), dims_bcc, BCC_FIRST)
bcc_min = warren_cowley(equal, bcc_bonds).min()
assert abs(bcc_min + 1) < 1e-12

# Free films of one to four layers, all configurations
film_minima = []
for layers in range(1, 5):
    dims = (4, 2, layers)
    sites = make_sites(dims, is_fcc)
    bonds = bond_matrix(sites, dims, FCC_FIRST, open_z=True)
    states = all_spins(len(sites))
    states = states[states.sum(axis=1) == 0]
    film_minima.append(warren_cowley(states, bonds).min())
    assert abs(film_minima[-1] - film_bound(layers)) < 1e-12

# Larger cell: tetrahedra found as groups of four mutual neighbours
dims256 = (8, 8, 8)
sites256 = make_sites(dims256, is_fcc)
first256 = bond_matrix(sites256, dims256, FCC_FIRST)
second256 = bond_matrix(sites256, dims256, SECOND)
tets256 = tetrahedra(sites256, dims256)
neigh = [set(np.flatnonzero(row)) for row in first256]
cliques = set()
for i in range(len(sites256)):
    for j in neigh[i]:
        if j > i:
            common = [c for c in neigh[i] & neigh[j] if c > j]
            for p, q in itertools.combinations(common, 2):
                if q in neigh[p]:
                    cliques.add(frozenset((i, j, p, q)))
assert cliques == {frozenset(t) for t in tets256.tolist()}
shared = np.zeros_like(first256)
for group in cliques:
    for i, j in itertools.permutations(group, 2):
        shared[i, j] += 1
assert np.array_equal(shared, 2 * first256)
tets_per_site = len(cliques) / len(sites256)

# Independent bound from the spectrum of the neighbour matrix
lowest_eigenvalue = np.linalg.eigvalsh(first256)[0]
assert abs(lowest_eigenvalue / 12 + 1 / 3) < 1e-10

# Checkerboard layers with every choice of layer signs reach the bound
xyz = np.array(sites256)
for signs in itertools.product((-1.0, 1.0), repeat=8):
    stack = (-1.0) ** xyz[:, 0] * np.array(signs)[xyz[:, 2]]
    assert abs(warren_cowley(stack, first256) + 1 / 3) < 1e-12


def tetra_fractions(spins, tets):
    sums = np.abs(spins[tets].sum(axis=1))
    return np.mean(sums == 2), np.mean(sums == 4)


def monte_carlo(start, sites, first, second, tets, temperature,
                warmup, sweeps, j1, j2):
    """Exchange of A and B atoms at fixed composition.
    Columns returned: alpha, p31, p40, L1_0 order parameter."""
    coupling = j1 * first + j2 * second
    np.fill_diagonal(coupling, 0.0)          # self-images add only a constant
    spins = start.copy()
    field = coupling @ spins
    a_list = list(np.flatnonzero(spins > 0))
    b_list = list(np.flatnonzero(spins < 0))
    waves = (-1.0) ** np.array(sites).T
    n, kt = len(spins), KB * temperature
    samples = []
    for sweep in range(warmup + sweeps):
        picks_a = rng.integers(len(a_list), size=n).tolist()
        picks_b = rng.integers(len(b_list), size=n).tolist()
        for pa, pb, u in zip(picks_a, picks_b, rng.random(n).tolist()):
            i, j = a_list[pa], b_list[pb]
            change = -2 * field[i] + 2 * field[j] - 4 * coupling[i, j]
            if change <= 0 or u < math.exp(-change / kt):
                field += 2 * (coupling[j] - coupling[i])
                spins[i], spins[j] = -1.0, 1.0
                a_list[pa], b_list[pb] = j, i
        if sweep >= warmup:
            p31, p40 = tetra_fractions(spins, tets)
            samples.append((warren_cowley(spins, first), p31, p40,
                            np.abs(waves @ spins).max() / n))
    return np.array(samples)


def block_error(values, blocks=10):
    means = [b.mean() for b in np.array_split(values, blocks)]
    return np.std(means, ddof=1) / math.sqrt(blocks)


# Worked example: chosen model parameters
J1, J2 = 0.040, -0.005                       # eV
T_ANNEAL, T_HOT = 800.0, 1500.0              # K
A_NM, C_NM, LAYERS = 0.38, 0.37, 20
X_OFF = 0.49

# Sampling checked against the exact canonical sum in the small cell
k16 = J1 * first16 + J2 * second16
np.fill_diagonal(k16, 0.0)
energy16 = 0.5 * ((equal @ k16) * equal).sum(axis=1)
weight = np.exp(-(energy16 - energy16.min()) / (KB * T_HOT))
exact16 = (weight * alpha_equal).sum() / weight.sum()
run16 = monte_carlo(equal[0], sites16, first16, second16,
                    tetrahedra(sites16, dims16), T_HOT, 500, 15000, J1, J2)
sampled16 = run16[:, 0].mean()
assert abs(sampled16 - exact16) < 0.012      # several statistical errors

ordered = (-1.0) ** xyz[:, 2]
random_start = rng.permutation(ordered)
args = (sites256, first256, second256, tets256)
cold = monte_carlo(ordered, *args, T_ANNEAL, 200, 1200, J1, J2)
hot = monte_carlo(ordered, *args, T_HOT, 300, 1500, J1, J2)
hot_again = monte_carlo(random_start, *args, T_HOT, 300, 1500, J1, J2)
assert abs(hot[:, 0].mean() - hot_again[:, 0].mean()) < 0.012
for run in (cold, hot, hot_again):
    assert run[:, 0].min() > -1 / 3 - 1e-12
    from_tets = -1 / 3 + run[:, 1] / 3 + 4 * run[:, 2] / 3
    assert np.allclose(run[:, 0], from_tets, atol=1e-12)
assert cold[:, 3].mean() > 0.8 and hot[:, 3].mean() < 0.4

# Cell-size effect in the hot state
dims108 = (6, 6, 6)
sites108 = make_sites(dims108, is_fcc)
start108 = rng.permutation(np.repeat([1.0, -1.0], len(sites108) // 2))
small = monte_carlo(start108, sites108,
                    bond_matrix(sites108, dims108, FCC_FIRST),
                    bond_matrix(sites108, dims108, SECOND),
                    tetrahedra(sites108, dims108), T_HOT, 300, 2000, J1, J2)
assert abs(small[:, 0].mean() - hot[:, 0].mean()) < 0.03

# Energies per atom, measured from the random alloy
e_first = 0.5 * J1 * ordered @ first256 @ ordered / len(ordered)
e_second = 0.5 * J2 * ordered @ second256 @ ordered / len(ordered)
e_unlike = -0.5 * J1 * first256.sum() / len(ordered)
assert abs(e_first + 2 * J1) < 1e-12

# The two orientations of L1_0 in the example film, by explicit bond counting
dims_film = (4, 4, LAYERS)
film_sites = make_sites(dims_film, is_fcc)
film_bonds = bond_matrix(film_sites, dims_film, FCC_FIRST, open_z=True)
film_xyz = np.array(film_sites)
film_inplane = warren_cowley((-1.0) ** film_xyz[:, 0], film_bonds)
film_normal = warren_cowley((-1.0) ** film_xyz[:, 2], film_bonds)
assert abs(film_inplane - film_bound(LAYERS)) < 1e-12
assert abs(film_normal + (LAYERS - 2) / (3 * LAYERS - 2)) < 1e-12
enough = next(n for n in range(1, 1000) if -1 / 3 - film_bound(n) < 0.01)

# Tetragonal splitting of the neighbour shell
flat = bond_matrix(sites256, dims256, [v for v in FCC_FIRST if v[2] == 0])
alpha_flat = warren_cowley(ordered, flat)
alpha_tilted = warren_cowley(ordered, first256 - flat)
assert abs((4 * alpha_flat + 8 * alpha_tilted) / 12 + 1 / 3) < 1e-12

print(f"equal-composition configurations, 16-site cell: {len(equal)}")
print(f"lowest alpha, fcc, enumerated: {fcc_min:.6f}")
print(f"configurations at that minimum: {len(best)}")
print(f"their second-neighbour alpha, min and max: "
      f"{alpha_second.min():.4f}, {alpha_second.max():.4f}")
print(f"lowest alpha, bcc, enumerated: {bcc_min:.6f}")
print(f"tetrahedra per fcc site: {tets_per_site:.0f}")
print(f"lowest eigenvalue of fcc neighbour matrix: {lowest_eigenvalue:.6f}")
for n, value in enumerate(film_minima, 1):
    print(f"lowest alpha, free film of {n} layer(s): {value:.4f}")
print(f"bound at x = 0.75: {bulk_bound(0.5):.4f}")
print(f"bound at x = 0.625: {bulk_bound(0.25):.4f}")
print(f"J1: {1e3 * J1:.0f} meV, J2: {1e3 * J2:.0f} meV")
print(f"exact alpha, 16-site cell, {T_HOT:.0f} K: {exact16:.4f}")
print(f"sampled alpha, same cell: {sampled16:.4f}")
for name, run, temp in (("anneal", cold, T_ANNEAL), ("hot", hot, T_HOT)):
    mean = run.mean(axis=0)
    print(f"{name} temperature: {temp:.0f} K, kT: {1e3 * KB * temp:.1f} meV")
    print(f"  alpha: {mean[0]:.4f}, standard error {block_error(run[:, 0]):.4f}")
    print(f"  alpha above the bound by: {mean[0] + 1 / 3:.4f}")
    print(f"  p31: {mean[1]:.4f}, p40: {mean[2]:.4f}")
    print(f"  L1_0 order parameter: {mean[3]:.3f}")
print(f"hot alpha from random start: {hot_again[:, 0].mean():.4f}")
print(f"hot alpha in 108-site cell: {small[:, 0].mean():.4f}")
print(f"L1_0 first-neighbour energy: {1e3 * e_first:.1f} meV/atom")
print(f"L1_0 second-neighbour energy: {1e3 * e_second:.1f} meV/atom")
print(f"energy if all first bonds were unlike: {1e3 * e_unlike:.1f} meV/atom")
print(f"lattice parameters a, c: {A_NM:.2f}, {C_NM:.2f} nm")
print(f"film layers: {LAYERS}")
print(f"film, c in plane: alpha {film_inplane:.4f}, "
      f"thickness {LAYERS * A_NM / 2:.2f} nm")
print(f"film, c along normal: alpha {film_normal:.4f}, "
      f"thickness {LAYERS * C_NM / 2:.2f} nm")
print(f"layers for film bound within 0.01 of bulk: {enough} "
      f"({enough * A_NM / 2:.2f} nm)")
print(f"bulk bound at x = {X_OFF:.2f}: {bulk_bound(2 * X_OFF - 1):.4f}")
print(f"4 neighbours normal to c: distance {A_NM / math.sqrt(2):.4f} nm, "
      f"alpha {alpha_flat:.1f}")
print(f"8 other neighbours: distance {math.hypot(A_NM, C_NM) / 2:.4f} nm, "
      f"alpha {alpha_tilted:.1f}")
print("all tests passed")
```

Printed output:

```
equal-composition configurations, 16-site cell: 12870
lowest alpha, fcc, enumerated: -0.333333
configurations at that minimum: 30
their second-neighbour alpha, min and max: 0.3333, 1.0000
lowest alpha, bcc, enumerated: -1.000000
tetrahedra per fcc site: 2
lowest eigenvalue of fcc neighbour matrix: -4.000000
lowest alpha, free film of 1 layer(s): -1.0000
lowest alpha, free film of 2 layer(s): -0.5000
lowest alpha, free film of 3 layer(s): -0.4286
lowest alpha, free film of 4 layer(s): -0.4000
bound at x = 0.75: -0.3333
bound at x = 0.625: -0.2444
J1: 40 meV, J2: -5 meV
exact alpha, 16-site cell, 1500 K: -0.2616
sampled alpha, same cell: -0.2621
anneal temperature: 800 K, kT: 68.9 meV
  alpha: -0.3265, standard error 0.0016
  alpha above the bound by: 0.0068
  p31: 0.0204, p40: 0.0000
  L1_0 order parameter: 0.988
hot temperature: 1500 K, kT: 129.3 meV
  alpha: -0.1721, standard error 0.0006
  alpha above the bound by: 0.1612
  p31: 0.4133, p40: 0.0176
  L1_0 order parameter: 0.199
hot alpha from random start: -0.1729
hot alpha in 108-site cell: -0.1820
L1_0 first-neighbour energy: -80.0 meV/atom
L1_0 second-neighbour energy: -15.0 meV/atom
energy if all first bonds were unlike: -240.0 meV/atom
lattice parameters a, c: 0.38, 0.37 nm
film layers: 20
film, c in plane: alpha -0.3448, thickness 3.80 nm
film, c along normal: alpha -0.3103, thickness 3.70 nm
layers for film bound within 0.01 of bulk: 23 (4.37 nm)
bulk bound at x = 0.49: -0.3205
4 neighbours normal to c: distance 0.2687 nm, alpha 1.0
8 other neighbours: distance 0.2652 nm, alpha -1.0
all tests passed
```
